# Hard-rod thermodynamic factor from window fluctuations in a closed simulation

## Form of the answer

Hard rods of length $\sigma$ on a line have no energy scale: a configuration is either allowed or forbidden. The equilibrium structure therefore does not depend on temperature, and a dimensionless property of the bulk structure can depend only on $\eta=\rho\sigma$, where $\rho$ is the number density. One such property, through its link to number fluctuations in (2), is the thermodynamic factor

$$\Gamma=\frac{\partial(\mu/kT)}{\partial\ln\rho},$$

which converts a relative density gradient into a chemical-potential gradient, $\nabla(\mu/kT)=\Gamma\,\nabla\ln\rho$, at fixed $T$.

Let $N_L$ be the number of rod centres in a window of length $L$, and let

$$y_L=\frac{\langle N_L^2\rangle-\langle N_L\rangle^2}{\langle N_L\rangle}.$$

With short-ranged correlations the variance has a part proportional to $L$ and a constant from the two window ends. After division by $\rho L$, the end term falls as $1/L$.

A closed periodic box of length $L_b$ adds a symmetry. The total number is fixed, so the window and its complement have equal variances, and the variance must be unchanged under $L\to L_b-L$. The simplest bulk term with this symmetry and the correct small-$L$ limit is proportional to $L(1-L/L_b)$. This suggests

$$y_L=A\left(1-\frac{L}{L_b}\right)+\frac{C}{L},\qquad A\to\frac1\Gamma\ \text{ as } L_b\to\infty. \tag{1}$$

A plain straight line in $1/L$ is appropriate when $L/L_b$ is negligible. The coefficients, the remainder and the finite-box error are derived below for classical equilibrium with $\eta<1$. I write $a=1-\eta$.

## The thermodynamic factor

Put $N$ rods on a ring of length $L_b$. The first rod can be anywhere, which gives a factor $L_b$. The others can follow it in $(N-1)!$ orders. For each order the $N$ gaps are non-negative and add up to the free length $F=L_b-N\sigma$, a region of volume $F^{N-1}/(N-1)!$. With the factor $1/N!$ for identical particles,

$$Q_N=\frac{L_bF^{N-1}}{N!}.$$

For large $N$, $\ln Q_N\simeq N\ln F-N\ln N+N$. Since $\partial F/\partial N=-\sigma$ at fixed $L_b$,

$$\frac{\mu}{kT}=-\frac{\partial\ln Q_N}{\partial N}+\text{const}
=\ln\frac NF+\frac{N\sigma}{F}+\text{const}
=\ln\frac{\rho}{1-\eta}+\frac{\eta}{1-\eta}+\text{const}.$$

The constant holds the thermal wavelength and does not depend on density. Applying $\partial/\partial\ln\rho=\eta\,\partial/\partial\eta$ gives

$$\Gamma=1+\frac{\eta}{1-\eta}+\frac{\eta}{(1-\eta)^2}
=\frac{(1-2\eta+\eta^2)+(\eta-\eta^2)+\eta}{(1-\eta)^2}
=\frac1{(1-\eta)^2}.$$

The link to fluctuations comes from the grand partition function $\Xi=\sum_N e^{N\mu/kT}Z_N$, where $Z_N$ is $Q_N$ divided by the $N$th power of the thermal wavelength. One derivative of $\ln\Xi$ with respect to $\mu/kT$ gives $\langle N\rangle$, and a second gives the variance. At fixed length and temperature,

$$\frac{\mathrm{Var}(N)}{\langle N\rangle}=\frac{\partial\ln\langle N\rangle}{\partial(\mu/kT)}=\frac1\Gamma=a^2. \tag{2}$$

This holds for a macroscopic open system. A small window differs from it by an end correction.

## Window variance in an infinite reservoir

On the ring all gap sets with sum $F$ are equally likely. The joint density of $k$ chosen gaps is proportional to $(1-\sum g_i/F)^{N-k-1}$. As $N$ and $F$ grow at fixed

$$\lambda=\frac NF=\frac{\rho}{1-\eta},$$

this tends to $e^{-\lambda\sum g_i}$. The gaps become independent and exponential with mean $1/\lambda$. The distance $R_k$ from a rod to its $k$th right neighbour is $k\sigma$ plus the sum of $k$ such gaps.

The number $N_L(N_L-1)$ is twice the number of pairs in the window. A pair at separation $R_k$ fits inside if its left member lies in a stretch of length $(L-R_k)_+$, meaning $L-R_k$ when positive and zero otherwise. Left members have density $\rho$, so

$$\langle N_L(N_L-1)\rangle=2\rho\sum_{k\ge1}\langle(L-R_k)_+\rangle, \tag{3}$$

and the variance is this quantity plus $\rho L-\rho^2L^2$.

Take the Laplace transform in $L$. A single term gives $\int_0^\infty e^{-sL}(L-R)_+\,dL=e^{-sR}/s^2$. Independence gives $\langle e^{-sR_k}\rangle=f^k$ with $f(s)=\lambda e^{-s\sigma}/(\lambda+s)$. The geometric sum turns (3) into $2\rho G(s)/s^2$, where

$$G=\frac{f}{1-f}=\frac1{(1+s/\lambda)e^{s\sigma}-1}.$$

Large $L$ is governed by small $s$. The denominator is $c_1s+c_2s^2+c_3s^3+\dots$ with

$$c_1=\sigma+\frac1\lambda=\frac1\rho,\qquad c_2=\frac{\sigma^2}2+\frac\sigma\lambda,\qquad c_3=\frac{\sigma^3}6+\frac{\sigma^2}{2\lambda}.$$

Inverting the series,

$$\frac{2\rho G}{s^2}=2\rho^2\left[\frac1{s^3}-\frac{\rho c_2}{s^2}+\frac{\rho^2c_2^2-\rho c_3}{s}+\dots\right].$$

The powers $1/s^3$, $1/s^2$, $1/s$ correspond to $L^2/2$, $L$, $1$. The first term cancels $-\rho^2L^2$. Because $\rho/\lambda=1-\eta$,

$$\rho^2c_2=\frac{\eta^2}2+\eta(1-\eta)=\eta-\frac{\eta^2}2,\qquad
\rho^3c_3=\frac{\eta^3}6+\frac{\eta^2(1-\eta)}2=\frac{\eta^2}2-\frac{\eta^3}3.$$

The coefficient of $\rho L$ is $1-2\rho^2c_2=1-2\eta+\eta^2=a^2$, in agreement with (2). The constant is

$$B=2\left[\left(\eta-\frac{\eta^2}2\right)^2-\frac{\eta^2}2+\frac{\eta^3}3\right]
=\eta^2-\frac43\eta^3+\frac12\eta^4=\frac{\eta^2(6-8\eta+3\eta^2)}6.$$

Hence

$$y_L=(1-\eta)^2+\frac{B}{\rho L}+\text{remainder}. \tag{4}$$

For $\eta\to0$, $B\to0$ and $y_L\to1$, the Poisson value. For $\eta\to1$, $B\to1/6$. This is the variance of equally spaced points: if $\rho L$ has fractional part $u$, the count takes two adjacent values with variance $u(1-u)$, whose average over $u$ is $1/6$.

## Truncation error: how small a window may be

The remainder comes from the other poles of $G$, where $f(s)=1$. None has $\mathrm{Re}\,s\ge0$, since there $|f|<1$ except at $s=0$. Multiplying $(\lambda+s)e^{s\sigma}=\lambda$ by $\sigma e^{\lambda\sigma}$ gives the defining equation of the Lambert function $W$:

$$s_j=\frac{W_j(\lambda\sigma e^{\lambda\sigma})}\sigma-\lambda,\qquad j=\pm1,\pm2,\dots$$

At a pole $1/f=1$ and $(1/f)'=\sigma+1/(\lambda+s_j)$, so the residue of $G$ is the inverse of the latter. The remainder in the variance is therefore

$$2\rho\sum_{j\ne0}\frac{e^{s_jL}}{s_j^2\,[\sigma+1/(\lambda+s_j)]}. \tag{5}$$

The pair $j=\pm1$ decays most slowly. To see this, put $w=(\lambda+s)\sigma$ and take logarithms. For $j\ge1$, $\mathrm{Im}\,w+\arg w=2\pi j$, so $\mathrm{Im}\,w$ lies between $(2j-1)\pi$ and $2j\pi$ and grows with $j$. The real part gives $\mathrm{Re}\,w=K-\ln|w|$ with $K$ independent of $j$. With $r=|w|$, $(\mathrm{Im}\,w)^2=r^2-(K-\ln r)^2$ has derivative $2(r+\mathrm{Re}\,w/r)\ge2(r-1)>0$. Thus $r$ grows with $j$ and $\mathrm{Re}\,w$ falls. Negative $j$ gives the complex conjugates.

The decay length $\xi=1/|\mathrm{Re}\,s_1|$ is $0.335\sigma$, $0.653\sigma$ and $2.148\sigma$ at $\eta=0.2$, $0.5$ and $0.8$. Near close packing $\lambda$ is large, and the pole condition becomes

$$s\sigma=2\pi i-\ln(1+s/\lambda)\simeq2\pi i-\frac s\lambda+\frac{s^2}{2\lambda^2}.$$

Since $\sigma+1/\lambda=1/\rho$, the leading root is $s\simeq2\pi i\rho$. Inserting it in the quadratic term gives $\mathrm{Re}\,s\simeq-2\pi^2\rho a^2$, or

$$\xi\simeq\frac1{2\pi^2\rho(1-\eta)^2}.$$

At $\eta=0.8$ this leading estimate is $1.58\sigma$, about a quarter below the full value. It shows why a fixed set of windows fails as $\eta\to1$: the range of the oscillations diverges.

## Finite-box error

Let the ring exchange rods with a reservoir, and group its configurations by total number $N$. Let $V_N(L)$ be the window variance at fixed $N$. By translation symmetry the conditional mean count is $NL/L_b$. The law of total variance gives

$$V_{\rm open}(L)=\langle V_N(L)\rangle+\left(\frac L{L_b}\right)^2\mathrm{Var}(N).$$

Insert $V_{\rm open}=\rho a^2L+B$ and $\mathrm{Var}(N)=\rho a^2L_b$, valid when $L$ and $L_b-L$ both greatly exceed $\xi$:

$$\langle V_N(L)\rangle=\rho a^2L\left(1-\frac L{L_b}\right)+B.$$

This is the symmetric form suggested in (1). It is still an average over $N$. Expanding about the mean number gives $\langle V_N\rangle\simeq V_{\bar N}+\tfrac12\mathrm{Var}(N)\,\partial_N^2V$, with $\partial_N^2=L_b^{-2}\partial_\rho^2$. For the bulk coefficient,

$$\partial_\rho^2[\rho(1-\rho\sigma)^2]=-4\sigma+6\sigma^2\rho=-2\sigma(2-3\eta).$$

Subtracting the correction and dividing by $\rho$ yields

$$A=(1-\eta)^2\left[1+\frac{\sigma(2-3\eta)}{L_b}+O(L_b^{-2})\right]. \tag{6}$$

For the end term, $\partial_\rho^2B=2\sigma^2(1-\eta)(1-3\eta)$, so

$$C\simeq\frac B\rho-\frac{a^2\sigma^2(1-\eta)(1-3\eta)}{L_b}. \tag{7}$$

An independent evaluation uses the finite ring directly. The sum of $k$ gaps is $F\beta_k$, where $\beta_k$ has density proportional to $\beta^{k-1}(1-\beta)^{N-k-1}$. Replacing $R_k$ in (3) by $k\sigma+F\beta_k$, with $k=1,\dots,N-1$, gives the closed-ring variance without a large-box expansion. For $L_b=400\sigma$ and windows of $30$, $50$, $80$ and $120\sigma$, fits to these sums give shift coefficients of $1.4065\sigma$, $0.4994\sigma$ and $-0.4010\sigma$ at $\eta=0.2$, $0.5$ and $0.8$. Formula (6) gives $1.4$, $0.5$ and $-0.4\sigma$.

## Algorithm

Dividing (1) by $1-L/L_b$ restores a straight line:

$$z_L=\frac{y_L}{1-L/L_b}=A+\frac C\ell,\qquad \ell=L\left(1-\frac L{L_b}\right). \tag{8}$$

The reduced length $\ell$ peaks at $L_b/4$, for $L=L_b/2$. Larger windows repeat the information in their complements.

1. Equilibrate independent replicas of the closed ring.
2. Count rods in windows at many origins and form $y_L$ for several $L$, all several times $\xi$.
3. Fit $z_L$ against $1/\ell$ by least squares and take $\Gamma=1/A$.
4. Repeat the linear fit for each replica. The standard deviation of the intercepts, divided by the square root of the number of replicas, is the standard error $\delta A$ of their mean. It includes correlations between windows and between successive samples.

In the Monte Carlo move used here, a rod is redrawn uniformly between its neighbours, subject to no overlap. This is its equilibrium distribution with the others held fixed, so equilibrium is preserved. For even $N$, the even-numbered rods can be redrawn together, then the odd-numbered ones. For odd $N$ this fails, because two rods of the same parity are neighbours on the ring.

The mean new position is the midpoint of the neighbours. Let the mean displacements form a wave with phase step $\theta$ per rod. The redrawn even rods take $\cos\theta$ times the amplitude of the odd rods, and the odd rods then take $\cos\theta$ times this new amplitude. A full sweep thus multiplies the odd-rod amplitude by $\cos^2\theta$, and from the second sweep on the even-rod amplitude falls by the same factor. Steps $\theta$ and $\theta+\pi$ give the same pattern on the odd rods up to a sign, so $|\theta|\le\pi/2$ covers all cases. The slowest non-uniform wave has $\theta=2\pi/N$, giving a relaxation time of $-1/\ln\cos^2(2\pi/N)$ sweeps, close to $N^2/4\pi^2$ for large $N$.

## Worked example

Take $N=100$ and $L_b=200\sigma$, so $\eta=0.5$ and the expected factor is $1/0.5^2=4$. The relaxation time is $253.1$ sweeps. Each of $300$ replicas runs for $3000$ equilibration sweeps, about twelve relaxation times, and $9000$ production sweeps sampled every $15$. Windows start at $200$ origins spaced by $\sigma$. Each rod then lies in $L/\sigma$ of the $200$ windows, so the mean count is $\rho L$ in every configuration and only the second moment is noisy.

The end constant is $B=0.25(6-4+0.75)/6=0.1146$, hence $B/\rho=0.2292\sigma$. Selected values of $y_L$ are:

| $L/\sigma$ | simulation | closed ring | infinite |
|---:|---:|---:|---:|
| 5 | 0.29010(15) | 0.29027 | 0.29585 |
| 10 | 0.26079(27) | 0.26104 | 0.27292 |
| 20 | 0.23660(49) | 0.23704 | 0.26146 |
| 30 | 0.22015(68) | 0.22068 | 0.25764 |

Parentheses give standard errors in the last digits. For the larger windows the closed-ring values fall below $0.25$, although the open-system values approach it from above. The simulated values all lie slightly below the ring sums, by about one standard error. The same configurations supply every window, so these deviations are not independent.

The two end rows show the arithmetic. For $L=5\sigma$, $\ell=4.875\sigma$ and $z=0.29010/0.975=0.2975$. For $L=30\sigma$, $\ell=25.5\sigma$ and $z=0.22015/0.85=0.2590$. The line through them has slope

$$C\approx\frac{0.2975-0.2590}{0.2051-0.0392}\,\sigma\approx0.232\,\sigma$$

and intercept $0.2590-0.232\times0.0392\approx0.250$. The fit to all seven windows ($5,6,8,10,14,20,30\sigma$) gives

$$A=0.24999\pm0.00075,\qquad C=(0.2321\pm0.0036)\,\sigma.$$

Since $\delta\Gamma=\delta A/A^2$, the result is $\Gamma=4.000\pm0.012$.

## Reading the errors

**Finite box.** Equation (6) predicts $A=0.25(1+0.5/200)=0.25062$, the value found by fitting the closed-ring sums. The simulation differs from it by $0.8$ standard errors. Its closer agreement with $0.25000$ is therefore partly chance. The shift is $0.25\%$ of $A$, slightly below the $0.3\%$ statistical error. Equation (7) raises $C$ from $0.2292\sigma$ to $0.2295\sigma$, also as found from the ring sums.

**Small windows.** At $L=5\sigma$ the remainder (5) contributes $1.4\times10^{-5}$ to $y_L$, well below the statistical error of that point. A plain fit to the infinite-reservoir values gives $0.25000$, so these windows are long enough at this density.

**Plain extrapolation.** Fitting the simulated $y_L$ directly against $1/L$ gives an intercept of $0.2161\pm0.0006$ and $\Gamma=4.627\pm0.014$, about $16\%$ above $4$. The bias follows from the omitted term $-AL/L_b$. For the seven windows, the mean of $L/L_b$ is $0.06643$ and the mean of $\sigma/L$ is $0.10663$. The least-squares slope of $L/L_b$ against $\sigma/L$ is $-0.6475$, so its intercept is $0.06643+0.6475\times0.10663=0.1355$. The plain intercept should be $0.25062(1-0.1355)=0.2167$, the value obtained from the ring sums. More sampling would reduce the quoted error but leave this bias.

**High density.** The relative error is $\delta\Gamma/\Gamma=\delta A/A$. At $\eta=0.8$, $A$ is $6.25$ times smaller than at $\eta=0.5$, so the same relative accuracy requires an absolute error smaller by that factor. This need not take many more independent samples, because the scatter of a variance estimate shrinks with the variance itself. Longer windows are needed, however, because $\xi$ is larger. In a box of unchanged length they make the intercept noisier, so either the box must grow with the windows or more samples must be taken.

**Other fluids.** The values of $B$ and the shift in (6) belong to hard rods. For a cubic window in three dimensions, the overlap of the window with its copy displaced by $\mathbf r$ is $\prod_i(L-|r_i|)$. With short-ranged correlations this adds terms in $1/L^2$ and $1/L^3$ to $y_L$, so linearity must be checked over the chosen range. The conditional mean in a closed box is then $NL^3/L_b^3$, and the leading bulk factor becomes $1-L^3/L_b^3$. Near a critical point, where the correlation length can reach the window size, the linear extrapolation loses its basis.

The full set of values is in the numerical output.

## Computed results

```
rods in box: 100; box length: 200 sigma; eta = 0.50
replicas: 300; samples per replica: 600
equilibration: 3000 sweeps; production: 9000 sweeps
sampling interval: 15 sweeps
slowest relaxation time: 253.1 sweeps
eta=0.2: Gamma formula 1.5625, partition function 1.5625
  B = 0.03013; decay length = 0.335 sigma
  box shift coefficient: ring sum 1.4065 sigma, formula 1.4000 sigma
eta=0.5: Gamma formula 4.0000, partition function 4.0000
  B = 0.11458; decay length = 0.653 sigma
  box shift coefficient: ring sum 0.4994 sigma, formula 0.5000 sigma
eta=0.8: Gamma formula 25.0000, partition function 24.9998
  B = 0.16213; decay length = 2.148 sigma
  box shift coefficient: ring sum -0.4010 sigma, formula -0.4000 sigma
L/sigma | y simulation | std error | y closed ring | y infinite
  5 | 0.29010 | 0.00015 | 0.29027 | 0.29585
  6 | 0.28118 | 0.00018 | 0.28135 | 0.28820
  8 | 0.26908 | 0.00022 | 0.26928 | 0.27865
 10 | 0.26079 | 0.00027 | 0.26104 | 0.27292
 14 | 0.24910 | 0.00036 | 0.24947 | 0.26637
 20 | 0.23660 | 0.00049 | 0.23704 | 0.26146
 30 | 0.22015 | 0.00068 | 0.22068 | 0.25764
pole remainder in y at L=5 sigma: 1.36e-05
target inverse factor: 0.25000
corrected fit, simulation: A = 0.24999 +- 0.00075
corrected fit, simulation: C = 0.2321 +- 0.0036 sigma
corrected fit, exact ring: A = 0.25062, C = 0.2295 sigma
predicted A with box shift: 0.25062
plain fit, infinite reservoir: A = 0.25000, C = 0.2292 sigma
predicted C = B/rho: 0.2292 sigma
plain fit, simulation: intercept = 0.21613 +- 0.00064
plain fit, exact ring: intercept = 0.21667
Gamma, corrected fit: 4.000 +- 0.012
Gamma, plain fit: 4.627 +- 0.014
Gamma, formula: 4.000
```
